\section*{Dipolar relaxation of two like spins $1/2$}

\subsection*{Problem}

Two identical spins $1/2$ with gyromagnetic ratio $\gamma$ are held at a fixed distance $r$ in a molecule that tumbles isotropically in a static magnetic field. Find the relaxation times $T_1$ and $T_2$ of their total magnetisation in the following steps.

\begin{enumerate}
\item[(a)] Separate the dipolar coupling into orientation factors and spin operators.
\item[(b)] Calculate the correlation functions of the orientation factors.
\item[(c)] Derive the master equation to second order in the coupling.
\item[(d)] Obtain $1/T_1$, and confirm it from the level populations.
\item[(e)] Obtain $1/T_2$ and the line shape.
\item[(f)] Find the limits of fast and slow tumbling and the minimum of $T_1$.
\item[(g)] Evaluate the results for a model of water in a zeolite cage.
\end{enumerate}

\subsection*{Premises and conventions}

SI units are used. Spin operators are dimensionless, and Hamiltonians are divided by $\hbar$, so that they are angular frequencies. The total spin is $\mathbf I=\mathbf I_1+\mathbf I_2$, and $I_\pm=I_x\pm iI_y$. An overbar denotes the average over molecular trajectories, and $\langle Q\rangle$ is the expectation value of $Q$ in the ensemble.

\begin{enumerate}
\item The field $B_0$ points along $z$. Both spins have the Larmor frequency $\omega_0=-\gamma B_0$, and the Zeeman Hamiltonian is $H_0=\omega_0I_z$. The one further interaction is the dipolar coupling within the pair.
\item The unit vector $\mathbf n$ along the pair axis, with polar angles $\Omega=(\theta,\phi)$, is a classical variable. It performs stationary isotropic rotational diffusion with coefficient $D_r$, unaffected by the spins. At $t=0$ the spin state is independent of the orientation.
\item The coupling constant $b$ and the correlation time $\tau$, both defined below, satisfy $b\tau\ll1$. The equation of motion of the averaged spin state is truncated at second order in $b$ and is used at times $t\gg\tau$.
\item The temperature $T$ satisfies $\hbar|\omega_0|\ll k_BT$. It enters through the prescription that the relaxation terms act on the deviation of the density operator from the Zeeman equilibrium state, taken to first order in $1/T$:
\begin{equation}\label{eq:rhoeq}
\rho_{\mathrm{eq}}=\frac14\left(1-\frac{\hbar\omega_0}{k_BT}\,I_z\right).
\end{equation}
\end{enumerate}

\subsection*{Solution (a): the dipolar Hamiltonian}

The interaction energy of the point dipoles $\gamma\hbar\mathbf I_1$ and $\gamma\hbar\mathbf I_2$, divided by $\hbar$, is
\begin{equation}\label{eq:HD}
H_D=-b\left[3(\mathbf I_1\cdot\mathbf n)(\mathbf I_2\cdot\mathbf n)-\mathbf I_1\cdot\mathbf I_2\right],
\qquad b=\frac{\mu_0\gamma^2\hbar}{4\pi r^3}.
\end{equation}
In terms of raising and lowering operators, for $k=1,2$,
\begin{align}
\mathbf I_k\cdot\mathbf n&=I_{kz}\cos\theta+\tfrac12\sin\theta\left(I_{k+}e^{-i\phi}+I_{k-}e^{i\phi}\right),\\
\mathbf I_1\cdot\mathbf I_2&=I_{1z}I_{2z}+\tfrac12\left(I_{1+}I_{2-}+I_{1-}I_{2+}\right).
\end{align}
Multiply out and sort the terms by the change they produce in $I_z$. The flip-flop operator $I_{1+}I_{2-}+I_{1-}I_{2+}$ acquires the coefficient $\frac34\sin^2\theta-\frac12=-\frac14(3\cos^2\theta-1)$, so that
\begin{equation}\label{eq:expand}
\begin{split}
-H_D/b={}&(3\cos^2\theta-1)\left[I_{1z}I_{2z}-\tfrac14(I_{1+}I_{2-}+I_{1-}I_{2+})\right]\\
&+\tfrac32\sin\theta\cos\theta\left[(I_{1+}I_{2z}+I_{1z}I_{2+})e^{-i\phi}+\text{h.c.}\right]\\
&+\tfrac34\sin^2\theta\left[I_{1+}I_{2+}e^{-2i\phi}+\text{h.c.}\right],
\end{split}
\end{equation}
where h.c. is the Hermitian conjugate. Define the spin operators
\begin{equation}\label{eq:A}
\begin{aligned}
A_0&=\tfrac1{\sqrt6}\left(3I_{1z}I_{2z}-\mathbf I_1\cdot\mathbf I_2\right),\\
A_{\pm1}&=\mp\tfrac12\left(I_{1\pm}I_{2z}+I_{1z}I_{2\pm}\right),\\
A_{\pm2}&=\tfrac12I_{1\pm}I_{2\pm},
\end{aligned}
\end{equation}
and the orientation factors $C_m=\sqrt{4\pi/5}\,Y_{2m}$, with the spherical harmonics in the Condon--Shortley convention:
\begin{equation}
\begin{aligned}
C_0&=\tfrac12(3\cos^2\theta-1),\\
C_{\pm1}&=\mp\sqrt{3/2}\,\sin\theta\cos\theta\,e^{\pm i\phi},\\
C_{\pm2}&=\sqrt{3/8}\,\sin^2\theta\,e^{\pm2i\phi}.
\end{aligned}
\end{equation}
Comparison with \eqref{eq:expand}, term by term, gives
\begin{equation}\label{eq:tensor}
H_D=-\sqrt6\,b\sum_{m=-2}^{2}C_m^*A_m=-\sqrt6\,b\sum_{m=-2}^{2}C_mA_m^\dagger .
\end{equation}
The second form follows because $H_D$ is Hermitian. The definitions \eqref{eq:A} and the rule $[I_z,I_{k\pm}]=\pm I_{k\pm}$ imply
\begin{equation}\label{eq:ladder}
A_m^\dagger=(-1)^mA_{-m},\qquad [I_z,A_m]=mA_m .
\end{equation}

For the commutators needed later, write the operators as matrices. With $\alpha$ and $\beta$ the one-spin states of projection $+\frac12$ and $-\frac12$, the triplet states are
\begin{equation}
|1\rangle=|\alpha\alpha\rangle,\qquad
|2\rangle=\frac{|\alpha\beta\rangle+|\beta\alpha\rangle}{\sqrt2},\qquad
|3\rangle=|\beta\beta\rangle,
\end{equation}
with $I_z$ eigenvalues $1$, $0$ and $-1$. The singlet $(|\alpha\beta\rangle-|\beta\alpha\rangle)/\sqrt2$ is annihilated by $\mathbf I$ and by every $A_m$. For $A_0$ this holds because $3I_{1z}I_{2z}$ and $\mathbf I_1\cdot\mathbf I_2$ both have the eigenvalue $-\frac34$ there. For $A_{\pm1}$ the contributions of the two product states cancel, and $A_{\pm2}$ annihilates each of them separately. All these operators therefore act within the triplet.

In the triplet $\mathbf I_1\cdot\mathbf I_2=\frac14$, so $\sqrt6A_0$ has the eigenvalues $\frac12,-1,\frac12$. The operator $I_{1+}I_{2z}+I_{1z}I_{2+}$ turns $|2\rangle$ into $|1\rangle/\sqrt2$ and $|3\rangle$ into $-|2\rangle/\sqrt2$, and $I_{1+}I_{2+}$ turns $|3\rangle$ into $|1\rangle$. With $E_{kl}=|k\rangle\langle l|$,
\begin{equation}\label{eq:matrices}
\begin{gathered}
A_0=\frac{E_{11}-2E_{22}+E_{33}}{2\sqrt6},\qquad
A_1=\frac{E_{23}-E_{12}}{2\sqrt2},\qquad
A_2=\frac{E_{13}}{2},\\
I_z=E_{11}-E_{33},\qquad I_+=\sqrt2\,(E_{12}+E_{23}).
\end{gathered}
\end{equation}
Products follow from $E_{kl}E_{pq}=\delta_{lp}E_{kq}$. In particular,
\begin{equation}
\begin{aligned}
A_1A_1^\dagger&=\tfrac18(E_{11}+E_{22}),& A_1^\dagger A_1&=\tfrac18(E_{22}+E_{33}),\\
A_2A_2^\dagger&=\tfrac14E_{11},& A_2^\dagger A_2&=\tfrac14E_{33}.
\end{aligned}
\end{equation}
Subtracting within each row, and using \eqref{eq:ladder} for negative $m$, we find for all five values of $m$
\begin{equation}\label{eq:AAdag}
[A_m,A_m^\dagger]=\frac m8\,I_z .
\end{equation}

\subsection*{Solution (b): correlation functions}

By premise 2 the conditional probability density $P(\Omega,s|\Omega_0)$ of the orientation, a time $s$ after it was $\Omega_0$, obeys
\begin{equation}
\frac{\partial P}{\partial s}=D_r\nabla_\Omega^2P,\qquad P(\Omega,0|\Omega_0)=\delta(\Omega-\Omega_0),
\end{equation}
where $\nabla_\Omega^2$ is the Laplacian on the unit sphere. The spherical harmonics are a complete orthonormal set of its eigenfunctions, with eigenvalues $-\ell(\ell+1)$. Expanding the delta function in them gives
\begin{equation}\label{eq:prop}
P(\Omega,s|\Omega_0)=\sum_{\ell,\mu}Y_{\ell\mu}(\Omega)\,Y_{\ell\mu}^*(\Omega_0)\,e^{-\ell(\ell+1)D_rs}.
\end{equation}
The stationary density is the $\ell=0$ term, $1/4\pi$. Since $Y_{2m}$ is orthogonal to a constant, $\overline{C_m}=0$ and hence $\overline{H_D}=0$.

The joint density of two orientations separated by a time $s\ge0$ is $P/4\pi$. Therefore
\begin{equation}
\overline{C_m^*(t)\,C_{m'}(t-s)}=\int\frac{d\Omega_0}{4\pi}\,C_{m'}(\Omega_0)\int d\Omega\,C_m^*(\Omega)\,P(\Omega,s|\Omega_0).
\end{equation}
The inner integral selects the term $\ell=2$, $\mu=m$ of \eqref{eq:prop} and equals $C_m^*(\Omega_0)e^{-6D_rs}$. The outer integral then follows from $\int C_m^*C_{m'}\,d\Omega_0=(4\pi/5)\delta_{mm'}$:
\begin{equation}\label{eq:corr}
\overline{C_m^*(t)\,C_{m'}(t-s)}=\frac{\delta_{mm'}}5\,e^{-s/\tau},\qquad \tau=\frac1{6D_r}.
\end{equation}
This defines $\tau$ as the correlation time of the harmonics of rank two. The one-sided Fourier transform of the decay is
\begin{equation}\label{eq:FT}
\int_0^\infty e^{-s/\tau}e^{i\omega s}\,ds=\frac{\tau}{1-i\omega\tau}=j(\omega)+iu(\omega),
\end{equation}
with
\begin{equation}\label{eq:j}
j(\omega)=\frac{\tau}{1+\omega^2\tau^2},\qquad u(\omega)=\frac{\omega\tau^2}{1+\omega^2\tau^2}.
\end{equation}
The spectral density $j$ is even in $\omega$ and is normalised so that $j(0)=\tau$. The function $u$ is odd.

\subsection*{Solution (c): the master equation}

For one trajectory the density operator obeys $\dot\rho=-i[H_0+H_D(t),\rho]$. Pass to the interaction picture, $\tilde X=e^{iH_0t}Xe^{-iH_0t}$. By \eqref{eq:ladder} this multiplies $A_m$ by $e^{im\omega_0t}$, and the two forms of \eqref{eq:tensor} become
\begin{equation}\label{eq:Htilde}
\tilde H_D(t)=-\sqrt6\,b\sum_mC_m^*(t)\,e^{im\omega_0t}A_m
=-\sqrt6\,b\sum_mC_m(t)\,e^{-im\omega_0t}A_m^\dagger .
\end{equation}
The equation of motion is now $d\tilde\rho/dt=-i[\tilde H_D(t),\tilde\rho]$. Integrate it from $0$ to $t$ and insert the result into its right-hand side:
\begin{equation}
\frac{d\tilde\rho}{dt}=-i[\tilde H_D(t),\rho(0)]-\int_0^tds\,\bigl[\tilde H_D(t),[\tilde H_D(t-s),\tilde\rho(t-s)]\bigr].
\end{equation}

Average over trajectories and write $\sigma=\overline{\tilde\rho}$. The first term vanishes, because $\rho(0)$ is independent of the orientation and $\overline{H_D}=0$. The second term carries an explicit factor $b^2$. The operators $\tilde\rho(t-s)$ and $\sigma(t)$ agree at order zero in $b$, where both equal $\rho(0)$, so the truncation of premise 3 allows the first to be replaced by the second. The average then acts on the two Hamiltonians, and by \eqref{eq:corr} the integrand decays as $e^{-s/\tau}$. For $t\gg\tau$ the upper limit is moved to infinity, which gives the Redfield equation
\begin{equation}\label{eq:redfield}
\frac{d\sigma}{dt}=-\int_0^\infty ds\;\overline{\bigl[\tilde H_D(t),[\tilde H_D(t-s),\sigma(t)]\bigr]}.
\end{equation}

Use the first form of \eqref{eq:Htilde} for $\tilde H_D(t)$ and the second, with index $m'$, for $\tilde H_D(t-s)$. Each term has the phase factor $e^{i(m-m')\omega_0t}e^{im'\omega_0s}$. The Kronecker delta in \eqref{eq:corr} sets $m'=m$, so isotropy removes every term that oscillates with $t$. The prefactor is $6b^2$ times $\frac15$, and the integral over $s$ is \eqref{eq:FT}:
\begin{equation}\label{eq:complex}
\frac{d\sigma}{dt}=-\frac65b^2\sum_{m=-2}^2\left[j(m\omega_0)+iu(m\omega_0)\right]\bigl[A_m,[A_m^\dagger,\sigma]\bigr].
\end{equation}

Now combine the terms $m$ and $-m$. By \eqref{eq:ladder}, changing the sign of $m$ exchanges $A_m$ and $A_m^\dagger$ in the double commutator. Because $u$ is odd, it multiplies the difference of the two orderings, which the Jacobi identity and \eqref{eq:AAdag} reduce to
\begin{equation}
\bigl[A_m,[A_m^\dagger,\sigma]\bigr]-\bigl[A_m^\dagger,[A_m,\sigma]\bigr]
=\bigl[[A_m,A_m^\dagger],\sigma\bigr]=\frac m8[I_z,\sigma].
\end{equation}
The terms in $u$ thus add up to $-i\Delta[I_z,\sigma]$. They shift the Larmor frequency by
\begin{equation}\label{eq:shift}
\Delta=\frac3{20}b^2\left[u(\omega_0)+2u(2\omega_0)\right].
\end{equation}
Because $j$ is even, it multiplies the sum of the two orderings. For any operator $X$ define
\begin{equation}\label{eq:K}
\begin{aligned}
\mathcal K_0X&=\bigl[A_0,[A_0,X]\bigr],\\
\mathcal K_mX&=\bigl[A_m,[A_m^\dagger,X]\bigr]+\bigl[A_m^\dagger,[A_m,X]\bigr],\qquad m=1,2,
\end{aligned}
\end{equation}
and the relaxation superoperator
\begin{equation}\label{eq:Gamma}
\Gamma=\frac65b^2\left[j(0)\,\mathcal K_0+j(\omega_0)\,\mathcal K_1+j(2\omega_0)\,\mathcal K_2\right].
\end{equation}
With the prescription of premise 4 the master equation is
\begin{equation}\label{eq:master}
\frac{d\sigma}{dt}=-i\Delta[I_z,\sigma]-\Gamma(\sigma-\rho_{\mathrm{eq}}).
\end{equation}
The state $\rho_{\mathrm{eq}}$ commutes with $I_z$, so it is the same in both pictures and is a stationary solution.

To obtain the motion of an observable $Q$, multiply \eqref{eq:master} by $Q$ and take the trace. Cyclic invariance gives $\mathrm{Tr}(Q[A,[B,X]])=\mathrm{Tr}([B,[A,Q]]X)$ for any operators $A$ and $B$. Each $\mathcal K_m$ is symmetric in its two operators, so $\Gamma$ can be moved from the state onto $Q$:
\begin{equation}\label{eq:obs}
\frac{d}{dt}\mathrm{Tr}(Q\sigma)=i\Delta\,\mathrm{Tr}\bigl([I_z,Q]\sigma\bigr)-\mathrm{Tr}\bigl((\Gamma Q)(\sigma-\rho_{\mathrm{eq}})\bigr).
\end{equation}
It remains to calculate $\Gamma I_z$ and $\Gamma I_+$.

\subsection*{Solution (d): longitudinal relaxation}

The adjoint of the commutator in \eqref{eq:ladder} is $[A_m^\dagger,I_z]=mA_m^\dagger$. Together with \eqref{eq:AAdag} it gives
\begin{equation}
\bigl[A_m,[A_m^\dagger,I_z]\bigr]=m[A_m,A_m^\dagger]=\frac{m^2}8I_z .
\end{equation}
The result is even in $m$, so the two orderings in \eqref{eq:K} contribute equally:
\begin{equation}
\mathcal K_0I_z=0,\qquad \mathcal K_1I_z=\tfrac14I_z,\qquad \mathcal K_2I_z=I_z .
\end{equation}
Hence $I_z$ is an eigenoperator of $\Gamma$, with eigenvalue $\frac65b^2[\frac14j(\omega_0)+j(2\omega_0)]$. For $Q=I_z$ the commutator in \eqref{eq:obs} vanishes, and $\mathrm{Tr}(I_z\sigma)=\langle I_z\rangle$ because $I_z$ commutes with $H_0$. We obtain
\begin{equation}\label{eq:blochz}
\frac{d\langle I_z\rangle}{dt}=-\frac{\langle I_z\rangle-\langle I_z\rangle_{\mathrm{eq}}}{T_1},
\end{equation}
where \eqref{eq:rhoeq} and $\mathrm{Tr}\,I_z^2=2$ give $\langle I_z\rangle_{\mathrm{eq}}=\hbar\gamma B_0/2k_BT$, and
\begin{equation}\label{eq:T1}
\boxed{\frac1{T_1}=\frac3{10}\,b^2\left[j(\omega_0)+4j(2\omega_0)\right].}
\end{equation}
No other observable appears in \eqref{eq:blochz}, so the recovery is a single exponential.

For the confirmation from the populations, expand the double commutators in \eqref{eq:K} for $m=1,2$:
\begin{equation}
\mathcal K_mX=N_mX+XN_m-2A_mXA_m^\dagger-2A_m^\dagger XA_m,
\end{equation}
with $N_m=A_mA_m^\dagger+A_m^\dagger A_m$. Take $X=\sum_kp_kE_{kk}$, where $p_k$ is the deviation of the population of level $k$ from equilibrium. This operator commutes with $A_0$, so $\mathcal K_0X=0$. The last two terms of $\mathcal K_mX$ transfer population between levels $k$ and $l$, with $k<l$, at the rate $\frac{12}5b^2j(m\omega_0)|\langle k|A_m|l\rangle|^2$ in either direction. By \eqref{eq:matrices} the squared matrix element is $\frac18$ between adjacent levels and $\frac14$ between levels 1 and 3. The two rates are
\begin{equation}
W_1=\frac3{10}b^2j(\omega_0),\qquad W_2=\frac35b^2j(2\omega_0),
\end{equation}
and the outer populations obey
\begin{equation}
\begin{aligned}
\dot p_1&=W_1(p_2-p_1)+W_2(p_3-p_1),\\
\dot p_3&=W_1(p_2-p_3)+W_2(p_1-p_3).
\end{aligned}
\end{equation}
On subtraction $p_2$ drops out. The difference $p_1-p_3=\langle I_z\rangle-\langle I_z\rangle_{\mathrm{eq}}$ decays at the rate $W_1+2W_2$, which is \eqref{eq:T1}. The weight 4 of $j(2\omega_0)$ is thus the product of a factor 2 from the squared matrix elements and a factor 2 from the action of $W_2$ on both outer levels at once.

\subsection*{Solution (e): transverse relaxation}

Apply the three superoperators to $I_+=\sqrt2(E_{12}+E_{23})$. For a diagonal operator $\Lambda$ with eigenvalues $\lambda_k$ we use $[\Lambda,E_{kl}]=(\lambda_k-\lambda_l)E_{kl}$.

\paragraph{The term $m=0$.} The eigenvalue differences of $A_0$ are $3/(2\sqrt6)$ for $E_{12}$ and $-3/(2\sqrt6)$ for $E_{23}$. The double commutator multiplies each by the square of its difference, which is $\frac38$ for both:
\begin{equation}\label{eq:K0}
\mathcal K_0I_+=\tfrac38I_+ .
\end{equation}

\paragraph{The term $m=1$.} The inner commutators are
\begin{equation}
\begin{aligned}
{}[A_1^\dagger,I_+]&=\tfrac12[E_{32}-E_{21},E_{12}+E_{23}]=\tfrac12(E_{11}-2E_{22}+E_{33}),\\
[A_1,I_+]&=\tfrac12[E_{23}-E_{12},E_{12}+E_{23}]=-E_{13}.
\end{aligned}
\end{equation}
The first is diagonal, with eigenvalues $\frac12,-1,\frac12$. The outer commutators are therefore
\begin{equation}
\begin{aligned}
\bigl[A_1,[A_1^\dagger,I_+]\bigr]&=\frac1{2\sqrt2}\cdot\frac32\,(E_{23}+E_{12})=\frac38I_+,\\
\bigl[A_1^\dagger,[A_1,I_+]\bigr]&=-\frac{[E_{32}-E_{21},E_{13}]}{2\sqrt2}=\frac{E_{12}+E_{23}}{2\sqrt2}=\frac14I_+,
\end{aligned}
\end{equation}
and their sum is
\begin{equation}\label{eq:K1}
\mathcal K_1I_+=\tfrac58I_+ .
\end{equation}

\paragraph{The term $m=2$.} Here $[A_2,I_+]=0$, since all products of $E_{13}$ with $E_{12}$ or $E_{23}$ vanish. The other inner commutator is $[A_2^\dagger,I_+]=(E_{32}-E_{21})/\sqrt2$, so that
\begin{equation}\label{eq:K2}
\mathcal K_2I_+=\frac{[E_{13},E_{32}-E_{21}]}{2\sqrt2}=\frac{E_{12}+E_{23}}{2\sqrt2}=\frac14I_+ .
\end{equation}

Inserting \eqref{eq:K0}, \eqref{eq:K1} and \eqref{eq:K2} into \eqref{eq:Gamma} shows that $I_+$ is also an eigenoperator of $\Gamma$, with eigenvalue $\frac65b^2[\frac38j(0)+\frac58j(\omega_0)+\frac14j(2\omega_0)]$. In \eqref{eq:obs} we have $[I_z,I_+]=I_+$ and $\mathrm{Tr}(I_+\rho_{\mathrm{eq}})=0$. The expectation value in the laboratory frame is $\langle I_+\rangle=e^{i\omega_0t}\,\mathrm{Tr}(I_+\sigma)$, and hence
\begin{equation}\label{eq:blochp}
\frac{d\langle I_+\rangle}{dt}=\left[i(\omega_0+\Delta)-\frac1{T_2}\right]\langle I_+\rangle,
\end{equation}
with
\begin{equation}\label{eq:T2}
\boxed{\frac1{T_2}=\frac3{20}\,b^2\left[3j(0)+5j(\omega_0)+2j(2\omega_0)\right].}
\end{equation}
Equations \eqref{eq:T1} and \eqref{eq:T2} are the Bloembergen--Purcell--Pound (BPP) rates of a like-spin pair, valid under premises 1 to 4. As $j$ is even, they do not depend on the sign of $\gamma$. The term $j(0)$ comes from $A_0$, which modulates the level spacings without transferring population; it contributes to $1/T_2$ and is absent from $1/T_1$.

Define the absorption line as the real part of the one-sided Fourier transform of the normalised solution of \eqref{eq:blochp}. The integral has the form \eqref{eq:FT}:
\begin{equation}
\mathrm{Re}\int_0^\infty\frac{\langle I_+\rangle(t)}{\langle I_+\rangle(0)}\,e^{-i\omega t}\,dt=\frac{T_2}{1+(\omega-\omega_0-\Delta)^2T_2^2}.
\end{equation}
This is a Lorentzian centred at $\omega_0+\Delta$. It falls to half its height at offsets $\pm1/T_2$, so its full width in ordinary frequency is $1/(\pi T_2)$. By \eqref{eq:j} and \eqref{eq:shift}, $\Delta$ has the sign of $\omega_0$ and raises the magnitude of the precession frequency.

Since $j(\omega)\le\tau$, neither rate exceeds $\frac32b^2\tau$. Thus $\tau/T_1$ and $\tau/T_2$ are at most $\frac32(b\tau)^2$, and for $b\tau\ll1$ the decay takes place at times $t\gg\tau$, as premise 3 requires.

\subsection*{Solution (f): dependence on the correlation time}

With $x=|\omega_0|\tau$ the rates read
\begin{equation}\label{eq:fg}
\begin{aligned}
\frac1{T_1}&=\frac{3b^2}{10|\omega_0|}\,f(x),& f(x)&=\frac{x}{1+x^2}+\frac{4x}{1+4x^2},\\
\frac1{T_2}&=\frac{3b^2}{20|\omega_0|}\,g(x),& g(x)&=3x+\frac{5x}{1+x^2}+\frac{2x}{1+4x^2}.
\end{aligned}
\end{equation}

\paragraph{Fast tumbling.} For $x\to0$ we have $f\simeq5x$ and $g\simeq10x$. The rates become equal and independent of the field:
\begin{equation}\label{eq:fast}
\frac1{T_1}\simeq\frac1{T_2}\simeq\frac32b^2\tau .
\end{equation}

\paragraph{Slow tumbling.} For $x\gg1$, with $b\tau\ll1$ maintained, $f\simeq2/x$ and $g\simeq3x$, so that
\begin{equation}\label{eq:slow}
\frac1{T_1}\simeq\frac{3b^2}{5\omega_0^2\tau},\qquad \frac1{T_2}\simeq\frac9{20}b^2\tau .
\end{equation}

\paragraph{The minimum of $T_1$.} Hold the field fixed and put $y=x^2$. Then
\begin{equation}
f'(x)=\frac{1-y}{(1+y)^2}+\frac{4(1-4y)}{(1+4y)^2}=\frac{5-y-20y^2-32y^3}{(1+y)^2(1+4y)^2}.
\end{equation}
The numerator is positive at $y=0$ and decreases monotonically and without bound for $y>0$. It therefore has a single positive root, at which $f$ is largest and $T_1$ is smallest. Solving the cubic numerically gives $x_*=0.6158$ and $f(x_*)=1.425$, and so
\begin{equation}\label{eq:min}
\tau_*=\frac{x_*}{|\omega_0|},\qquad T_{1,\min}=\frac{10\,|\omega_0|}{3f(x_*)\,b^2}= 2.339\,\frac{|\omega_0|}{b^2}.
\end{equation}

\paragraph{The behaviour of $T_2$.} For any $v\ge0$,
\begin{equation}
\frac{1-v}{(1+v)^2}+\frac18=\frac{(v-3)^2}{8(1+v)^2}\ge0 .
\end{equation}
Using this bound with $v=y$ and $v=4y$ gives
\begin{equation}
g'(x)=3+\frac{5(1-y)}{(1+y)^2}+\frac{2(1-4y)}{(1+4y)^2}\ge3-\frac58-\frac28>0 .
\end{equation}
Thus $T_2$ decreases monotonically as $\tau$ grows, and it has no minimum.

\paragraph{The ratio of the two times.} Dividing the rates in \eqref{eq:fg} eliminates $b$:
\begin{equation}\label{eq:ratio}
\frac{T_1}{T_2}=\frac{g}{2f}=\frac{10+37y+12y^2}{10+16y}=1+\frac{3y}4+\frac{27y}{4(5+8y)}.
\end{equation}
The last two terms vanish at $y=0$ and increase with $y$. Hence $T_1\ge T_2$, and at a known field the ratio fixes $\tau$ uniquely without knowledge of $r$. At the minimum of $T_1$ the ratio is $1.60$.

\subsection*{Solution (g): a model of water in a zeolite cage}

Represent the two protons of a water molecule by a rigid pair with an assumed separation $r=0.16$ nm and an assumed round value $\gamma/2\pi=43$ MHz/T. In the model each cage holds one molecule, and neither the oxygen atom nor the framework carries a magnetic moment. The cage is assumed to leave the rotational diffusion isotropic and to set its correlation time through the activation law
\begin{equation}\label{eq:arrh}
\tau=\tau_\infty\exp\left(\frac{E_a}{k_BT}\right),
\end{equation}
with assumed parameters $\tau_\infty=0.01$ ps and $E_a=0.25$ eV. All the following values are results of this model. The given Larmor frequency is $|\omega_0|/2\pi=400$ MHz, which corresponds to $B_0=9.30$ T. Equation \eqref{eq:HD} gives $b/2\pi=29.9$ kHz.

At $T=300$ K, \eqref{eq:arrh} yields $\tau=158$ ps, so that $x=0.398$. The three spectral densities are
\begin{equation}
j(0)=158\ \mathrm{ps},\qquad
j(\omega_0)=137\ \mathrm{ps},\qquad
j(2\omega_0)=96.9\ \mathrm{ps}.
\end{equation}
Substitution into \eqref{eq:T1} and \eqref{eq:T2}, with $b$ as an angular frequency, gives
\begin{equation}
\frac1{T_1}=5.56\ \mathrm{s^{-1}},\qquad
\frac1{T_2}=7.17\ \mathrm{s^{-1}}.
\end{equation}
The line has a full width $1/(\pi T_2)=2.28$ Hz, and \eqref{eq:shift} displaces it by $|\Delta|/2\pi=0.176$ Hz, which is less than a tenth of that width. The same steps at four temperatures give the following table.

\begin{center}
\begin{tabular}{cccccc}
\hline
$T$ (K) & $\tau$ (ns) & $x$ & $T_1$ (s) & $T_2$ (s) & $T_1/T_2$\\
\hline
$220$ & $5.33$ & $13.4$ & $1.60$ & $0.0117$ & $137$\\
$260$ & $0.701$ & $1.76$ & $0.249$ & $0.0616$ & $4.03$\\
$300$ & $0.158$ & $0.398$ & $0.180$ & $0.140$ & $1.29$\\
$340$ & $0.0508$ & $0.128$ & $0.392$ & $0.379$ & $1.03$\\
\hline
\end{tabular}
\end{center}

The small parameters of premises 3 and 4 are largest at the lowest temperature. There $b\tau=0.0010$ and $\hbar|\omega_0|/k_BT=8.7 \times 10^{-5}$, so both conditions are met throughout the table. At $220$ K the slow-tumbling forms \eqref{eq:slow} give $T_1=1.59$ s and $T_2=0.0118$ s, each within 2 per cent of the tabulated value. At $340$ K the fast-tumbling form \eqref{eq:fast} gives $T_1=T_2=0.372$ s, within 10 per cent of both tabulated values.

By \eqref{eq:min} the minimum of $T_1$ lies at $\tau_*=245$ ps. Inverting \eqref{eq:arrh} places it at the temperature
\begin{equation}
T_*=\frac{E_a}{k_B\ln(\tau_*/\tau_\infty)}=287\ \mathrm K .
\end{equation}
At this temperature \eqref{eq:min} and \eqref{eq:ratio} give, for the model of the caged molecule, $T_{1,\min}=0.166$ s and $T_2=0.104$ s.